# The Field That Equalizes Polar and Monoclinic Hafnia Energies: a numerical check

```python
"""
Field that equalizes the energies of polar (Pca2_1) and monoclinic HfO2.

Result under test, with induced polarization neglected:
    E_star = gap / (P_s * V_o)
gap : static energy of polar minus monoclinic phase, per formula unit (f.u.)
P_s : spontaneous polarization of the polar phase, parallel to the field
V_o : volume of the polar phase per f.u. (V_m: monoclinic phase)
With linear dielectric response, clamped area and fixed voltage:
    gap = P_s V_o E + (eps0 E^2 V_o / 2) (eps_o - eps_m V_o / V_m)
eps_o, eps_m : relative permittivities; E : field in the polar film.
The tests minimize the energy of film plus battery numerically.
SI units are used inside; engineering units are printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q, eps0, hbar = const.e, const.epsilon_0, const.hbar
m_e, k_B = const.m_e, const.k
meV = 1e-3 * q
MV_cm = 1e8          # V/m
A3 = 1e-30           # cubic angstrom in m^3

# Round or rough typical parameters
gap = 80 * meV
P_s = 0.5
V_o, V_m = 33.5 * A3, 34.6 * A3
eps_o, eps_m = 25.0, 18.0
film = 10e-9
temperature = 300.0
breakdown = 5 * MV_cm
working = 3 * MV_cm
tilt = np.radians(45)
mode_energy, softening, modes = 40 * meV, 0.03, 9
barrier, mass = 2.0 * q, 0.2 * m_e


def quadratic_minimum(f, size):
    """Newton steps with central differences (exact for a quadratic)."""
    x = np.zeros(size)
    step = 0.1
    unit = np.eye(size) * step
    for _ in range(2):
        grad = np.array([(f(x + a) - f(x - a)) / (2 * step)
                         for a in unit])
        hess = np.array([[(f(x + a + b) - f(x + a - b)
                           - f(x - a + b) + f(x - a - b))
                          / (4 * step**2) for b in unit] for a in unit])
        x = x - np.linalg.solve(hess, grad)
    return f(x)


def film_and_battery(voltage, volume, static, p_zero, eps_r):
    """Minimum energy per f.u. over free charge and polarization."""
    units_per_area = film / V_o
    thickness = units_per_area * volume
    chi = eps_r - 1

    def energy(x):
        sigma = x[0]
        p = x[1] if chi > 0 else p_zero
        restoring = (p - p_zero)**2 / (2 * eps0 * chi) if chi > 0 else 0.0
        field = (sigma - p) / eps0
        stored = thickness * (restoring + eps0 * field**2 / 2)
        return stored - voltage * sigma

    size = 2 if chi > 0 else 1
    return static + quadratic_minimum(energy, size) / units_per_area


def crossing_field(p_zero, vol_m, e_o, e_m):
    """Field in the polar film at the voltage of equal energies."""
    def difference(voltage):
        polar = film_and_battery(voltage, V_o, gap, p_zero, e_o)
        mono = film_and_battery(voltage, vol_m, 0.0, 0.0, e_m)
        return (polar - mono) / meV
    return brentq(difference, 0.1, 30.0, xtol=1e-11) / film


def field_with_response(delta, e_o, e_m):
    linear = P_s * V_o
    square = eps0 * V_o * (e_o - e_m * V_o / V_m) / 2
    root = np.sqrt(linear**2 + 4 * square * delta)
    return 2 * delta / (linear + root)


# Rigid polarization
dipole = P_s * V_o
E_star = gap / dipole
E_rigid = crossing_field(P_s, V_o, 1.0, 1.0)
assert abs(E_rigid / E_star - 1) < 1e-6
E_tilt = E_star / np.cos(tilt)
E_tilt_num = crossing_field(P_s * np.cos(tilt), V_o, 1.0, 1.0)
assert abs(E_tilt_num / E_tilt - 1) < 1e-6
# Different volumes leave only a tiny vacuum-field term
E_volumes = crossing_field(P_s, V_m, 1.0, 1.0)
assert abs(E_volumes / E_star - 1) < 1e-3

# Linear response: equal response cancels, unequal response does not
E_equal = crossing_field(P_s, V_o, eps_o, eps_o)
assert abs(E_equal / E_star - 1) < 1e-6
E_resp = field_with_response(gap, eps_o, eps_m)
E_resp_num = crossing_field(P_s, V_m, eps_o, eps_m)
assert abs(E_resp_num / E_resp - 1) < 1e-6
E_one = field_with_response(gap, eps_o, 1.0)
E_one_num = crossing_field(P_s, V_m, eps_o, 1.0)
assert abs(E_one_num / E_one - 1) < 1e-6
assert E_one < E_resp < E_star
P_ind_o = eps0 * (eps_o - 1) * E_star
P_ind_m = eps0 * (eps_m - 1) * E_star

# Vibrational free energy from an explicit sum over oscillator levels
kT = k_B * temperature


def oscillator_free_energy(quantum):
    levels = (np.arange(400) + 0.5) * quantum
    return -kT * np.log(np.sum(np.exp(-levels / kT)))


soft_quantum = mode_energy * (1 - softening)
gap_drop = modes * (oscillator_free_energy(mode_energy)
                    - oscillator_free_energy(soft_quantum))
mean_energy = mode_energy * (0.5 + 1 / np.expm1(mode_energy / kT))
first_order = modes * softening * mean_energy
# The neglected second order is about one percent of the first
assert abs(gap_drop / first_order - 1) < 0.03
E_warm = (gap - gap_drop) / dipole
E_both = field_with_response(gap - gap_drop, eps_o, eps_m)

# Cold emission at E_star: WKB action and supply integral by quadrature.
# The transverse energy is taken to be the same in metal and film. With
# conserved transverse momentum and an isotropic film mass of 0.2 m_e,
# current and heat would be about five times lower.


def transmission(depth_eV):
    """Normal energy depth_eV below the Fermi level, triangular barrier."""
    height = barrier + depth_eV * q
    width = height / (q * E_star)

    def momentum(s):
        return np.sqrt(2 * mass * height * (1 - s)) * width / hbar
    return np.exp(-2 * quad(momentum, 0, 1)[0])


supply = quad(lambda e: e * transmission(e), 0, 3, epsabs=0,
              epsrel=1e-6)[0] * q**2
J = q * m_e / (2 * np.pi**2 * hbar**3) * supply
FN_exponent = 4 * np.sqrt(2 * mass) * barrier**1.5 / (3 * hbar * q * E_star)
FN_front = q**3 * E_star**2 * m_e / (16 * np.pi**2 * hbar * barrier * mass)
J_FN = FN_front * np.exp(-FN_exponent)
# The closed form linearizes the exponent in depth: error near 10 percent
assert abs(J / J_FN - 1) < 0.15
assert E_star * film > barrier / q      # barrier is indeed triangular

# Energy balance at the working field, rigid polarization
gain = dipole * working
balance = (film_and_battery(working * film, V_o, gap, P_s, 1.0)
           - film_and_battery(working * film, V_o, 0.0, 0.0, 1.0))
assert abs(balance - (gap - gain)) < 1e-5 * gap
assert balance > 0
assert E_both > breakdown


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}")


print("INPUTS (round or rough typical values)")
show("energy gap per f.u.", gap / meV, "meV", ".1f")
show("spontaneous polarization", P_s * 100, "uC/cm2", ".1f")
show("polar volume per f.u.", V_o / A3, "angstrom^3", ".1f")
show("monoclinic volume per f.u.", V_m / A3, "angstrom^3", ".1f")
show("polar permittivity", eps_o, "(relative)", ".1f")
show("monoclinic permittivity", eps_m, "(relative)", ".1f")
show("film thickness", film * 1e9, "nm", ".1f")
show("temperature", temperature, "K", ".0f")
print("RIGID POLARIZATION")
show("dipole per f.u.", dipole / (q * 1e-10), "e angstrom", ".3f")
show("equalizing field, formula", E_star / MV_cm, "MV/cm", ".3f")
show("equalizing field, minimization", E_rigid / MV_cm, "MV/cm", ".3f")
show("voltage across film", E_star * film, "V")
show("field change per 10 meV of gap", 10 * meV / dipole / MV_cm, "MV/cm")
show("tilt of polar axis", np.degrees(tilt), "degrees", ".0f")
show("equalizing field, tilted axis", E_tilt / MV_cm, "MV/cm")
show("relative shift from volumes alone", E_volumes / E_star - 1, "", ".1e")
print("INDUCED POLARIZATION")
show("induced in polar phase", P_ind_o * 100, "uC/cm2", ".1f")
show("induced in monoclinic phase", P_ind_m * 100, "uC/cm2", ".1f")
show("field, both phases respond", E_resp / MV_cm, "MV/cm")
show("same, by minimization", E_resp_num / MV_cm, "MV/cm")
show("field, only polar phase responds", E_one / MV_cm, "MV/cm")
print("VIBRATIONS")
show("assumed mode quantum", mode_energy / meV, "meV", ".1f")
show("assumed softening of polar phase", softening * 100, "percent", ".1f")
show("drop of free-energy gap", gap_drop / meV, "meV")
show("first-order estimate of drop", first_order / meV, "meV")
show("field with softening, rigid", E_warm / MV_cm, "MV/cm")
show("field with softening and response", E_both / MV_cm, "MV/cm")
print("BREAKDOWN AND TUNNELLING")
show("rough breakdown field", breakdown / MV_cm, "MV/cm", ".1f")
show("assumed barrier", barrier / q, "eV", ".1f")
show("assumed tunnelling mass", mass / m_e, "electron masses", ".1f")
show("Fowler-Nordheim exponent", FN_exponent, "")
show("current, numerical integral", J / 1e4, "A/cm2", ".1e")
show("current, closed form", J_FN / 1e4, "A/cm2", ".1e")
show("heat per area", J * E_star * film / 1e4, "W/cm2", ".1e")
print("WORKING FIELD")
show("working field", working / MV_cm, "MV/cm", ".1f")
show("field energy gain per f.u.", gain / meV, "meV", ".1f")
show("remaining gap per f.u.", balance / meV, "meV", ".1f")
print("every check passed")
```

Running it gives:

```
INPUTS (round or rough typical values)
energy gap per f.u.: 80.0 meV
spontaneous polarization: 50.0 uC/cm2
polar volume per f.u.: 33.5 angstrom^3
monoclinic volume per f.u.: 34.6 angstrom^3
polar permittivity: 25.0 (relative)
monoclinic permittivity: 18.0 (relative)
film thickness: 10.0 nm
temperature: 300 K
RIGID POLARIZATION
dipole per f.u.: 1.045 e angstrom
equalizing field, formula: 7.652 MV/cm
equalizing field, minimization: 7.652 MV/cm
voltage across film: 7.65 V
field change per 10 meV of gap: 0.96 MV/cm
tilt of polar axis: 45 degrees
equalizing field, tilted axis: 10.82 MV/cm
relative shift from volumes alone: -2.2e-04 
INDUCED POLARIZATION
induced in polar phase: 16.3 uC/cm2
induced in monoclinic phase: 11.5 uC/cm2
field, both phases respond: 7.30 MV/cm
same, by minimization: 7.30 MV/cm
field, only polar phase responds: 6.70 MV/cm
VIBRATIONS
assumed mode quantum: 40.0 meV
assumed softening of polar phase: 3.0 percent
drop of free-energy gap: 8.41 meV
first-order estimate of drop: 8.32 meV
field with softening, rigid: 6.85 MV/cm
field with softening and response: 6.56 MV/cm
BREAKDOWN AND TUNNELLING
rough breakdown field: 5.0 MV/cm
assumed barrier: 2.0 eV
assumed tunnelling mass: 0.2 electron masses
Fowler-Nordheim exponent: 11.29 
current, numerical integral: 2.6e+03 A/cm2
current, closed form: 2.8e+03 A/cm2
heat per area: 2.0e+04 W/cm2
WORKING FIELD
working field: 3.0 MV/cm
field energy gain per f.u.: 31.4 meV
remaining gap per f.u.: 48.6 meV
every check passed
```
